**Effective nucleation area under a tip: Laplace formula and direct integration**

The program tests $A=2\pi kT/(\kappa|W'(E_0)|)$, where $\kappa$ is the curvature of the field at its maximum $E_0$, $W(E)$ is the nucleation barrier and $kT$ is the thermal energy. It asserts that, for three barrier laws, the error left after the first correction falls roughly as $T^2$ when the temperature is reduced to a quarter. Further assertions cover elliptic maxima, two other field tails, a field-dependent attempt rate, a sum over lattice sites and the fraction of events inside the effective radius. The barrier of a cylindrical nucleus and its field derivative are compared with numerical maximization, and the finite-nucleus correction with a separate solution at each position. For the example, the Laplace area is 39.8 nm² and direct integration gives 37.5 nm². The output also shows that the rate is much more sensitive than the area to wall energy and incomplete screening. Those rate changes are estimates within the model, not predictions for a particular material. The factor for incomplete screening is only an upper estimate at the assumed screening length: it treats the residual field as fixed and leaves out the nucleus's own surface charge, which can reduce the gain by orders of magnitude.

## Numerical check

```python
"""
Result under test: thermally activated nucleation below a probe tip.
A field E(r) = E0 - kappa r^2/2 and a barrier W(E) give the effective area
    A = 2 pi kT / (kappa |dW/dE|), evaluated at E0,
where total rate = J0 exp(-W(E0)/kT) A.  J0 is the attempt rate per area.
For E = E0 (1-r^2/a^2), kappa = 2 E0/a^2.
The example uses a cylindrical nucleus through a film of thickness h, with
wall energy sigma, polarization P and critical radius R.
Internal units: nm, eV, V/nm, elementary charge.  1 MV/cm = 0.1 V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, simpson
from scipy.optimize import minimize_scalar, brentq

# Chosen model parameters, rough regime of an ultrathin perovskite film
polarization_si = 0.15       # C/m^2
wall_energy_si = 0.010       # J/m^2
thickness = 5.0              # nm
peak_field = 0.04            # V/nm
tip_length = 20.0            # nm
temperature = 300.0          # K
cell = 0.4                   # nm
attempt_frequency = 1.0e12   # 1/s per surface cell

surface_unit = 1e-18 / const.e
polarization = polarization_si * surface_unit
wall_energy = wall_energy_si * surface_unit
boltzmann = const.k / const.e
kT = boltzmann * temperature
curvature = 2 * peak_field / tip_length**2


def barrier(field):
    return np.pi * wall_energy**2 * thickness / (2 * polarization * field)


def quadratic_field(r):
    return peak_field * (1 - (r / tip_length)**2)


def area_integral(barrier_law, field_law, reach, thermal, power=0):
    """Effective area from its definition; prefactor varies as field**power."""
    top = field_law(0.0)
    w_top = barrier_law(top)

    def integrand(r):
        field = field_law(r)
        weight = (field / top)**power
        return 2*np.pi*r*weight*np.exp(-(barrier_law(field)-w_top)/thermal)
    return quad(integrand, 0, reach, epsabs=0, epsrel=1e-10, limit=300)[0]


def derivatives(law, field):
    step = 1e-3 * field
    low, mid, high = law(field-step), law(field), law(field+step)
    return (high-low)/(2*step), (high-2*mid+low)/step**2


def laplace_area(law, field, kappa, thermal):
    first, second = derivatives(law, field)
    leading = 2*np.pi*thermal/(kappa*abs(first))
    return leading, -thermal*second/first**2


# Barrier and its field derivative from numerical maximization of the energy
def numerical_barrier(field):
    def minus_energy(radius):
        return -(2*np.pi*radius*thickness*wall_energy
                 - 2*polarization*field*np.pi*radius**2*thickness)
    found = minimize_scalar(minus_energy, bounds=(0, 10), method="bounded",
                            options={"xatol": 1e-10})
    return -found.fun, found.x


w_peak, radius = numerical_barrier(peak_field)
assert abs(w_peak/barrier(peak_field)-1) < 1e-9
assert abs(radius/(wall_energy/(2*polarization*peak_field))-1) < 1e-6
slope = derivatives(lambda f: numerical_barrier(f)[0], peak_field)[0]
critical_volume = np.pi*radius**2*thickness
assert abs(-slope/(2*polarization*critical_volume)-1) < 1e-5
ratio = w_peak/kT

# Leading area and first correction; remaining error must fall as kT squared
def spinodal_barrier(field):
    return 2.3*(1-field/(2*peak_field))**1.5


def inverse_square_barrier(field):
    return 0.8*(peak_field/field)**2


for law in (barrier, inverse_square_barrier, spinodal_barrier):
    errors = []
    for thermal in (kT, kT/4):
        lead, correction = laplace_area(law, peak_field, curvature, thermal)
        direct = area_integral(law, quadratic_field, 0.999*tip_length, thermal)
        errors.append(direct/lead-1-correction)
    assert 10 < errors[0]/errors[1] < 22, (law.__name__, errors)

area, area_correction = laplace_area(barrier, peak_field, curvature, kT)
area_direct = area_integral(barrier, quadratic_field, 0.999*tip_length, kT)
effective_radius = np.sqrt(area/np.pi)
rise_at_radius = (barrier(quadratic_field(effective_radius))-w_peak)/kT
assert abs(area/(np.pi*tip_length**2/ratio)-1) < 1e-5
assert abs(rise_at_radius-1) < 2/ratio


# Share of nucleations inside the effective radius: Gaussian limit plus the
# first thermal correction; the tolerance covers the omitted second order
def fraction_inside(thermal):
    lead = laplace_area(barrier, peak_field, curvature, thermal)[0]
    inner = area_integral(barrier, quadratic_field,
                          np.sqrt(lead/np.pi), thermal)
    return inner/area_integral(barrier, quadratic_field,
                               0.999*tip_length, thermal)


def fraction_predicted(thermal):
    return 1-np.exp(-1)+3*np.exp(-1)*thermal/w_peak


for thermal in (kT, kT/4):
    difference = fraction_inside(thermal)-fraction_predicted(thermal)
    assert abs(difference) < 3*(thermal/w_peak)**2, difference
inside_fraction = fraction_inside(kT)

# Field tails with the same curvature at the maximum
def point_charge_field(r):
    return peak_field*(1+r**2/(1.5*tip_length**2))**-1.5


def lorentzian_field(r):
    return peak_field/(1+(r/tip_length)**2)


area_charge = area_integral(barrier, point_charge_field, 3*tip_length, kT)
area_lorentz = area_integral(barrier, lorentzian_field, 3*tip_length, kT)
exact_leading = np.pi*tip_length**2/ratio
assert abs(area_charge/exact_leading-1+1/(3*ratio)) < 1e-3
assert abs(area_lorentz/exact_leading-1) < 1e-7

# Field-dependent attempt rate, checked at lower kT to isolate first order
cold = kT/4
cold_ratio = w_peak/cold
area_power_cold = area_integral(barrier, quadratic_field,
                                0.999*tip_length, cold, power=1)
cold_leading = np.pi*tip_length**2/cold_ratio
assert abs(area_power_cold/cold_leading-1+3/cold_ratio) < 1e-3
area_power = area_integral(barrier, quadratic_field,
                           0.999*tip_length, kT, power=1)

# Unequal curvatures, by direct summation over a fine plane grid
ax, ay, spacing = 15.0, 30.0, 0.1
x = np.arange(-ax, ax+spacing/2, spacing)
y = np.arange(-ay, ay+spacing/2, spacing)
profile = 1-(x[:, None]/ax)**2-(y[None, :]/ay)**2
fields = peak_field*profile[profile > 0.02]
ellipse_direct = spacing**2*np.sum(np.exp(-(barrier(fields)-w_peak)/cold))
kx, ky = 2*peak_field/ax**2, 2*peak_field/ay**2
ellipse_lead, ellipse_corr = laplace_area(barrier, peak_field,
                                          np.sqrt(kx*ky), cold)
assert abs(ellipse_direct/ellipse_lead-1-ellipse_corr) < 1e-3

# Discrete surface sites against the continuous integral
sites = cell*np.arange(-50, 51)
r_squared = sites[:, None]**2+sites[None, :]**2
site_fields = quadratic_field(np.sqrt(r_squared[r_squared < 0.98*tip_length**2]))
site_weight = np.sum(np.exp(-(barrier(site_fields)-w_peak)/kT))
assert abs(site_weight*cell**2/area_direct-1) < 1e-6

# Mean field over a displaced circular nucleus
offset = 4.0
disk_sum = dblquad(
    lambda angle, rho: rho*quadratic_field(np.sqrt(
        offset**2+rho**2+2*offset*rho*np.cos(angle))),
    0, radius, 0, 2*np.pi)[0]
disk_mean = disk_sum/(np.pi*radius**2)
disk_formula = peak_field*(1-(offset**2+radius**2/2)/tip_length**2)
assert abs(disk_mean/disk_formula-1) < 1e-9

# Finite nucleus: solve its critical radius separately at every position
size_ratio = (radius/tip_length)**2
u_grid = np.linspace(0, 0.7, 2001)
finite_barrier = []
for u in u_grid:
    turning = np.sqrt((1-u)/(3*size_ratio))
    scaled = brentq(lambda z: 1-z*(1-u)+size_ratio*z**3, 0, turning)
    finite_barrier.append(2*scaled-scaled**2*(1-u)+size_ratio*scaled**4/2)
finite_barrier = np.array(finite_barrier)


def finite_factor(thermal):
    strength = w_peak/thermal
    finite = simpson(np.exp(-strength*(finite_barrier-1)), x=u_grid)
    local = simpson(np.exp(-strength*(1/(1-u_grid)-1)), x=u_grid)
    return finite/local


cold_prediction = -radius**2*cold_ratio/(2*tip_length**2)
assert abs(np.log(finite_factor(cold))/cold_prediction-1) < 0.05
nucleus_factor = finite_factor(kT)
nucleus_estimate = np.exp(-radius**2/(2*effective_radius**2))

# Uniform residual field from incomplete screening; upper estimate
screening_length = 0.01      # nm, assumed total effective length
residual_field = (polarization_si*screening_length
                  / (const.epsilon_0*thickness)*1e-9)
biased_peak = peak_field+residual_field
biased_area, biased_corr = laplace_area(barrier, biased_peak, curvature, kT)
biased_direct = area_integral(
    barrier, lambda r: residual_field+quadratic_field(r), tip_length, kT)
assert abs(biased_direct/biased_area-1-biased_corr) < 0.025
biased_rate_factor = (biased_direct/area_direct
                      * np.exp((w_peak-barrier(biased_peak))/kT))

# Rates and other size estimates
attempt_density = attempt_frequency/cell**2
rate_leading = attempt_density*area*np.exp(-ratio)
rate_direct = attempt_density*area_direct*np.exp(-ratio)


def wall_scaled_barrier(field):
    return 1.1**2*barrier(field)


wall_area = area_integral(wall_scaled_barrier, quadratic_field,
                          0.999*tip_length, kT)
wall_rate_factor = (wall_area/area_direct
                    * np.exp(-(wall_scaled_barrier(peak_field)-w_peak)/kT))
hot_kT = boltzmann*(temperature+10)
hot_area = area_integral(barrier, quadratic_field, 0.999*tip_length, hot_kT)
hot_rate_factor = hot_area/area_direct*np.exp(w_peak/kT-w_peak/hot_kT)
breakdown_field = 0.5        # V/nm, rough assumed value
electron_barrier = 1.0       # eV, rough assumed value with free-electron mass
transmission = np.exp(-2*thickness*1e-9
                      * np.sqrt(2*const.m_e*electron_barrier*const.e)/const.hbar)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Polarization P", polarization_si*100, "uC/cm2")
show("Wall energy sigma", wall_energy_si*1000, "mJ/m2")
show("Film thickness h", thickness, "nm")
show("Peak field E0", peak_field*10, "MV/cm")
show("Peak voltage across film", peak_field*thickness, "V")
show("Tip field length a", tip_length, "nm")
show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "eV")
show("Critical radius R*", radius, "nm")
show("Critical volume V*", critical_volume, "nm3")
show("Peak barrier W", w_peak, "eV")
show("Barrier derivative dW/dE", slope/10, "eV per MV/cm")
show("Barrier ratio W/kT", ratio)
show("Laplace effective area", area, "nm2")
show("Effective radius s", effective_radius, "nm")
show("Barrier rise at s divided by kT", rise_at_radius)
show("Fraction of nucleations inside s, direct", inside_fraction)
show("Fraction inside s, first-order formula", fraction_predicted(kT))
show("Area by direct integration", area_direct, "nm2")
show("Direct area relative to Laplace", 100*(area_direct/area-1), "%")
show("Predicted first correction", 100*area_correction, "%")
show("Area for point-charge field", area_charge, "nm2")
show("Area for Lorentzian field", area_lorentz, "nm2")
show("Area with attempt rate proportional to E", area_power, "nm2")
show("Surface cell edge", cell, "nm")
show("Attempt frequency per cell", attempt_frequency, "1/s")
show("Effective number of surface cells", area/cell**2)
show("Total nucleation rate, Laplace", rate_leading, "1/s")
show("Total nucleation rate, direct integral", rate_direct, "1/s")
show("Mean waiting time, direct integral", 1/rate_direct, "s")
show("Finite-nucleus rate factor, numerical", nucleus_factor)
show("Finite-nucleus rate factor, estimate", nucleus_estimate)
show("Assumed screening length", screening_length, "nm")
show("Residual field, upper estimate", residual_field*10, "MV/cm")
show("Area with residual field, direct", biased_direct, "nm2")
show("Rate factor from residual field, upper estimate", biased_rate_factor)
show("Area with wall energy 10 percent higher", wall_area, "nm2")
show("Rate factor for that wall energy", wall_rate_factor)
show("Area at 10 K higher temperature", hot_area, "nm2")
show("Rate factor for 10 K heating", hot_rate_factor)
show("Critical radius divided by cell edge", radius/cell)
show("Cells per layer in critical nucleus", np.pi*radius**2/cell**2)
show("Rough assumed breakdown field", breakdown_field*10, "MV/cm")
show("Peak field divided by breakdown field", peak_field/breakdown_field)
show("Assumed electron tunnel barrier", electron_barrier, "eV")
show("Electron tunnelling transmission, WKB", transmission)
print("ALL CHECKS PASSED")
```

Printed output:

```
Polarization P: 15 uC/cm2
Wall energy sigma: 10 mJ/m2
Film thickness h: 5 nm
Peak field E0: 0.4 MV/cm
Peak voltage across film: 0.2 V
Tip field length a: 20 nm
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Critical radius R*: 0.8333 nm
Critical volume V*: 10.91 nm3
Peak barrier W: 0.817 eV
Barrier derivative dW/dE: -2.043 eV per MV/cm
Barrier ratio W/kT: 31.6
Laplace effective area: 39.76 nm2
Effective radius s: 3.558 nm
Barrier rise at s divided by kT: 1.033
Fraction of nucleations inside s, direct: 0.6655
Fraction inside s, first-order formula: 0.667
Area by direct integration: 37.46 nm2
Direct area relative to Laplace: -5.793 %
Predicted first correction: -6.328 %
Area for point-charge field: 39.36 nm2
Area for Lorentzian field: 39.76 nm2
Area with attempt rate proportional to E: 36.4 nm2
Surface cell edge: 0.4 nm
Attempt frequency per cell: 1e+12 1/s
Effective number of surface cells: 248.5
Total nucleation rate, Laplace: 4.679 1/s
Total nucleation rate, direct integral: 4.408 1/s
Mean waiting time, direct integral: 0.2269 s
Finite-nucleus rate factor, numerical: 0.9693
Finite-nucleus rate factor, estimate: 0.9729
Assumed screening length: 0.01 nm
Residual field, upper estimate: 0.3388 MV/cm
Area with residual field, direct: 122.1 nm2
Rate factor from residual field, upper estimate: 6.418e+06
Area with wall energy 10 percent higher: 31.27 nm2
Rate factor for that wall energy: 0.001095
Area at 10 K higher temperature: 38.64 nm2
Rate factor for 10 K heating: 2.859
Critical radius divided by cell edge: 2.083
Cells per layer in critical nucleus: 13.64
Rough assumed breakdown field: 5 MV/cm
Peak field divided by breakdown field: 0.08
Assumed electron tunnel barrier: 1 eV
Electron tunnelling transmission, WKB: 5.628e-23
ALL CHECKS PASSED
```
